**Marcus hopping rate and the size of its neglected corrections**

For electronic coupling \(V=20\) meV, reorganization energy \(L=1\) eV, equal site energies and \(T=300\) K, the program obtains a Marcus rate of \(4.2\times10^8\) s⁻¹ to one neighbour. It asserts that the thermal density of zero energy gap, found by quadrature, reproduces the rate formula for equal and unequal sites. Further assertions cover the activation energy, diffusion on a chain, the low-field mobility, repeated passages through the crossing and the adiabatic barrier. The Landau–Zener switching probability is compared with a numerical solution of the two-state Schrödinger equation at one set of parameters. Explicit oscillator overlaps approach the classical rate for small vibration quanta \(\hbar\omega\), but exceed it more than tenfold when a single 100 meV mode carries all of \(L\). A finite-coupling estimate that keeps the barrier at \(L/4\) and treats successive passages as independent gives between 0.46 and 0.73 of the Marcus value for modes of 25 to 100 meV. These ratios illustrate the saturation of switching alone and are not corrected rates: in an exact two-state calculation, raising the coupling to 20 meV changes the rate relative to its weak-coupling quantum value by factors of only about 0.88, 1.00 and 1.02 for modes of 25, 50 and 100 meV. The output also sizes the effects of site-energy mismatch, electric field, temperature and a changed reorganization energy.

## Numerical verification

```python
"""
Result under test: the classical nonadiabatic (Marcus) hopping rate
    k = (2 pi/hbar) V^2 (4 pi L kT)^(-1/2) exp(-(L+G)^2/(4 L kT))
is about 4.2e8 per second to one neighbour for V = 20 meV, L = 1 eV,
G = 0 and T = 300 K.
V: electronic coupling, L: total reorganization energy, G: final minus
initial site energy, kT: thermal energy. Energies are in eV, times in s.
The program also sizes quantum lattice motion, site-energy mismatch,
field and temperature effects that the basic number leaves out. Its
finite-coupling estimate covers saturation of switching only, with an
unlowered barrier and independent passages, and is not a corrected rate.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

HBAR = const.hbar / const.e
KB = const.k / const.e

V = 0.020
L = 1.0
T = 300.0
SPACING_NM = 0.35
kT = KB * T


def marcus_rate(coupling, reorg, temperature, offset=0.0):
    thermal = KB * temperature
    density = np.exp(-(reorg + offset)**2 / (4 * reorg * thermal))
    density /= np.sqrt(4 * np.pi * reorg * thermal)
    return 2 * np.pi / HBAR * coupling**2 * density


rate = marcus_rate(V, L, T)
assert 4.15e8 < rate < 4.25e8


# Thermal density of zero energy gap, from a narrow window of the coordinate.
def gap_density_by_window(offset):
    half_window = 1e-4
    q_low = (L + offset - half_window) / (2 * L)
    q_high = (L + offset + half_window) / (2 * L)

    def weight(q):
        return np.exp(-L * q**2 / kT)

    inside = quad(weight, q_low, q_high, epsabs=0, epsrel=1e-10)[0]
    total = quad(weight, -2, 2, points=[0], epsabs=1e-13)[0]
    return inside / total / (2 * half_window)


for offset in (0.0, -0.05, 0.05):
    direct = 2 * np.pi / HBAR * V**2 * gap_density_by_window(offset)
    assert abs(direct / marcus_rate(V, L, T, offset) - 1) < 1e-5

# Local activation energy from a finite difference in inverse temperature.
beta = 1 / kT
step = 1e-3 * beta
log_high = np.log(marcus_rate(V, L, 1 / (KB * (beta + step))))
log_low = np.log(marcus_rate(V, L, 1 / (KB * (beta - step))))
activation_numeric = -(log_high - log_low) / (2 * step)
activation = L / 4 - kT / 2
assert abs(activation_numeric - activation) < 1e-6

# Diffusion: spread of a walker on a chain, from the master equation.
n_sites = 61
generator = np.zeros((n_sites, n_sites))
for i in range(n_sites - 1):
    generator[i + 1, i] += 1
    generator[i, i] -= 1
    generator[i, i + 1] += 1
    generator[i + 1, i + 1] -= 1
scaled_time = 3.0
population = expm(generator * scaled_time)[:, n_sites // 2]
positions = np.arange(n_sites) - n_sites // 2
variance = np.sum(population * positions**2)
assert abs(variance / (2 * scaled_time) - 1) < 1e-8

# Mobility: Einstein relation against drift from biased hopping rates.
spacing_cm = SPACING_NM * 1e-7
diffusion = spacing_cm**2 * rate
mobility = diffusion / kT
weak_field = 1e3
drop = weak_field * spacing_cm
drift = spacing_cm * (marcus_rate(V, L, T, -drop)
                      - marcus_rate(V, L, T, drop))
assert abs(drift / weak_field / mobility - 1) < 1e-5


# Quantum lattice: overlaps of equal levels in two displaced oscillators.
def quantum_rate(quantum):
    displacement = np.sqrt(2 * L / quantum)
    n_max = int(45 * kT / quantum) + 5
    reach = displacement / 2 + np.sqrt(2 * n_max + 1) + 8
    grid = np.arange(-reach, reach, 0.04)
    coordinates = np.array([grid + displacement / 2,
                            grid - displacement / 2])
    previous = np.zeros_like(coordinates)
    current = np.pi**-0.25 * np.exp(-coordinates**2 / 2)
    total = 0.0
    for n in range(n_max + 1):
        overlap = np.sum(current[0] * current[1]) * 0.04
        total += np.exp(-n * quantum / kT) * overlap**2
        following = (np.sqrt(2 / (n + 1)) * coordinates * current
                     - np.sqrt(n / (n + 1)) * previous)
        previous, current = current, following
    total *= 1 - np.exp(-quantum / kT)
    return 2 * np.pi / HBAR * V**2 * total / quantum


excess_5 = quantum_rate(0.005) / rate - 1
excess_10 = quantum_rate(0.010) / rate - 1
assert 0 < excess_5 < 0.015
# The leading quantum correction is quadratic; higher orders shift the ratio slightly.
assert abs(excess_10 / excess_5 - 4) < 0.3


# Switching at a crossing, averaged over thermal velocity.
# The barrier is not lowered and successive passages are taken as independent.
def crossing_constant(coupling, quantum):
    return np.pi * coupling**2 / (quantum * np.sqrt(L * kT))


def finite_coupling_rate(coupling, quantum):
    c = crossing_constant(coupling, quantum)

    def integrand(s):
        if s == 0:
            return 0.0
        switch = -np.expm1(-c / s)
        return 2 * s * np.exp(-s**2) * 2 * switch / (1 + switch)

    average = quad(integrand, 0, 8, epsabs=1e-13, epsrel=1e-9, limit=200)[0]
    frequency = quantum / (2 * np.pi * HBAR)
    return frequency * np.exp(-L / (4 * kT)) * average


def mean_switch(quantum):
    c = crossing_constant(V, quantum)
    return quad(lambda s: -2 * s * np.exp(-s**2) * np.expm1(-c / s),
                1e-12, 8)[0]


weak = V / 100
assert abs(finite_coupling_rate(weak, 0.05)
           / marcus_rate(weak, L, T) - 1) < 1e-3

# Single passage from the two-state Schroedinger equation.
# Units: energy V and time hbar/V; velocity is that of kinetic energy kT.
c_50 = crossing_constant(V, 0.05)
sweep = 2 * np.pi / c_50
t_end = 10.0


def two_state(t):
    return np.array([[sweep * t / 2, 1.0], [1.0, -sweep * t / 2]])


def schroedinger(t, y):
    a, b = y
    return [-1j * (sweep * t / 2 * a + b), -1j * (a - sweep * t / 2 * b)]


start = np.linalg.eigh(two_state(-t_end))[1][:, 0].astype(complex)
finish = np.linalg.eigh(two_state(t_end))[1][:, 0]
solution = solve_ivp(schroedinger, (-t_end, t_end), start,
                     method="DOP853", rtol=1e-8, atol=1e-10)
switch_numeric = abs(np.dot(finish, solution.y[:, -1]))**2
switch_formula = 1 - np.exp(-c_50)
assert abs(switch_numeric - switch_formula) < 5e-4

# Repeated passages: arrival, return on initial curve, return on final curve.
for p in (0.05, 0.3, 0.8):
    matrix = np.array([[1, -(1 - p), 0], [0, 1, -p], [0, -p, 1]])
    success = np.linalg.solve(matrix, np.array([p, 0, 1 - p]))[0]
    assert abs(success - 2 * p / (1 + p)) < 1e-12


# Barrier on the lower adiabatic curve from the two-state matrix.
def lower_energy(q):
    return np.linalg.eigvalsh([[L * q**2, V], [V, L * (1 - q)**2]])[0]


well = minimize_scalar(lower_energy, bounds=(-0.3, 0.3), method="bounded",
                       options={"xatol": 1e-9})
barrier_numeric = lower_energy(0.5) - well.fun
adiabatic_barrier = (L - 2 * V)**2 / (4 * L)
assert abs(barrier_numeric - adiabatic_barrier) < 1e-9

print(f"Temperature: {T:.0f} K")
print(f"Electronic coupling V: {V * 1e3:.0f} meV")
print(f"Reorganization energy L: {L:.2f} eV")
print(f"Site spacing: {SPACING_NM:.2f} nm")
print(f"hbar: {HBAR:.5e} eV s")
print(f"Thermal energy kT: {kT * 1e3:.3f} meV")
print(f"Crossing energy L/4: {L / 4:.3f} eV")
print(f"Factor 2 pi V^2/hbar: {2 * np.pi * V**2 / HBAR:.4e} eV/s")
print(f"Root of 4 pi L kT: {np.sqrt(4 * np.pi * L * kT):.5f} eV")
prefactor = 2 * np.pi * V**2 / HBAR / np.sqrt(4 * np.pi * L * kT)
print(f"Rate prefactor: {prefactor:.4e} 1/s")
print(f"Exponent L/(4 kT): {L / (4 * kT):.4f} (no unit)")
print(f"Boltzmann factor: {np.exp(-L / (4 * kT)):.4e} (no unit)")
print(f"Marcus rate to one neighbour: {rate:.3e} 1/s")
print(f"Mean wait, one neighbour: {1e9 / rate:.2f} ns")
print(f"Total escape rate, six neighbours: {6 * rate:.3e} 1/s")
print(f"Mean wait, six neighbours: {1e9 / (6 * rate):.3f} ns")
print(f"Local activation energy: {activation:.4f} eV")
print(f"Diffusion coefficient: {diffusion:.3e} cm2/s")
print(f"Mobility, equal sites: {mobility:.3e} cm2/Vs")
print(f"Quantum/classical rate at 5 meV mode: {1 + excess_5:.4f}")
print(f"Quantum/classical rate at 10 meV mode: {1 + excess_10:.4f}")
for quantum in (0.025, 0.050, 0.100):
    name = f"{quantum * 1e3:.0f} meV mode"
    print(f"{name}, quantum rate: {quantum_rate(quantum):.3e} 1/s")
    print(f"{name}, quantum/Marcus: {quantum_rate(quantum) / rate:.2f}")
    print(f"{name}, mean switching probability: {mean_switch(quantum):.3f}")
    ratio = finite_coupling_rate(V, quantum) / rate
    print(f"{name}, finite-coupling/Marcus: {ratio:.3f}")
print(f"Switching test, constant c: {c_50:.4f} (no unit)")
print(f"Switching test, numerical P: {switch_numeric:.4f}")
print(f"Switching test, formula P: {switch_formula:.4f}")
print(f"Adiabatic barrier: {adiabatic_barrier:.4f} eV")
lowering = L / 4 - adiabatic_barrier
print(f"Barrier lowering: {lowering * 1e3:.2f} meV")
print(f"Boltzmann factor of lowering: {np.exp(lowering / kT):.2f}")
mismatch = 0.050
down = marcus_rate(V, L, T, -mismatch) / rate
up = marcus_rate(V, L, T, mismatch) / rate
print(f"Site-energy mismatch: {mismatch * 1e3:.0f} meV")
print(f"Downhill rate/equal-site rate: {down:.2f}")
print(f"Uphill rate/equal-site rate: {up:.3f}")
field = 1e6
field_drop = field * spacing_cm
field_ratio = marcus_rate(V, L, T, -field_drop) / rate
print(f"Electric field: {field / 1e6:.0f} MV/cm")
print(f"Energy drop per hop in field: {field_drop * 1e3:.1f} meV")
print(f"Forward rate in field/zero-field rate: {field_ratio:.2f}")
print(f"Rate ratio for L = 0.9 eV: {marcus_rate(V, 0.9, T) / rate:.2f}")
print(f"Rate ratio for L = 1.1 eV: {marcus_rate(V, 1.1, T) / rate:.3f}")
print(f"Marcus rate at 350 K: {marcus_rate(V, L, 350):.3e} 1/s")
print(f"Rate ratio 350 K/300 K: {marcus_rate(V, L, 350) / rate:.2f}")
print("checks complete")
```

Output:

```
Temperature: 300 K
Electronic coupling V: 20 meV
Reorganization energy L: 1.00 eV
Site spacing: 0.35 nm
hbar: 6.58212e-16 eV s
Thermal energy kT: 25.852 meV
Crossing energy L/4: 0.250 eV
Factor 2 pi V^2/hbar: 3.8183e+12 eV/s
Root of 4 pi L kT: 0.56997 eV
Rate prefactor: 6.6992e+12 1/s
Exponent L/(4 kT): 9.6704 (no unit)
Boltzmann factor: 6.3123e-05 (no unit)
Marcus rate to one neighbour: 4.229e+08 1/s
Mean wait, one neighbour: 2.36 ns
Total escape rate, six neighbours: 2.537e+09 1/s
Mean wait, six neighbours: 0.394 ns
Local activation energy: 0.2371 eV
Diffusion coefficient: 5.180e-07 cm2/s
Mobility, equal sites: 2.004e-05 cm2/Vs
Quantum/classical rate at 5 meV mode: 1.0084
Quantum/classical rate at 10 meV mode: 1.0340
25 meV mode, quantum rate: 5.191e+08 1/s
25 meV mode, quantum/Marcus: 1.23
25 meV mode, mean switching probability: 0.363
25 meV mode, finite-coupling/Marcus: 0.460
50 meV mode, quantum rate: 9.152e+08 1/s
50 meV mode, quantum/Marcus: 2.16
50 meV mode, mean switching probability: 0.214
50 meV mode, finite-coupling/Marcus: 0.604
100 meV mode, quantum rate: 5.315e+09 1/s
100 meV mode, quantum/Marcus: 12.57
100 meV mode, mean switching probability: 0.119
100 meV mode, finite-coupling/Marcus: 0.728
Switching test, constant c: 0.1563 (no unit)
Switching test, numerical P: 0.1447
Switching test, formula P: 0.1447
Adiabatic barrier: 0.2304 eV
Barrier lowering: 19.60 meV
Boltzmann factor of lowering: 2.13
Site-energy mismatch: 50 meV
Downhill rate/equal-site rate: 2.57
Uphill rate/equal-site rate: 0.371
Electric field: 1 MV/cm
Energy drop per hop in field: 35.0 meV
Forward rate in field/zero-field rate: 1.94
Rate ratio for L = 0.9 eV: 2.77
Rate ratio for L = 1.1 eV: 0.363
Marcus rate at 350 K: 1.559e+09 1/s
Rate ratio 350 K/300 K: 3.69
checks complete
```
